Hydrogen passivation with Gaussian activation energies: survival fraction and early-time cumulants

If the passivation of silicon dangling bonds at a Si/SiO₂ interface is described by one activation energy when the energies are in fact spread, both ends of the annealing curve are misread. Take a Gaussian spread with a mean energy of 1.50 eV, a standard deviation of 0.05 eV and a temperature of 600 K. The temperature dependence of the initial rate then points to 1.45 eV, not 1.50 eV. At the other end, with the prefactor used below, a defect at the mean energy would have a survival probability of 1.2 × 10⁻¹¹ after 10,000 s, whereas the population as a whole retains a fraction 2.6 × 10⁻³ of its defects. The spread speeds up the beginning and slows down the end.

Consider defects that react independently with molecular hydrogen. A defect with activation energy E is passivated at the rate

k(E) = A exp(−E/kT),

where kT is the thermal energy and A is the prefactor of the rate constant multiplied by the H₂ concentration. Temperature and concentration are constant, A is the same for every defect, and the reverse reaction is neglected. Energies are in eV and times in seconds, the natural units for an anneal. In the class of defects with energy E, the unpassivated fraction n obeys dn/dt = −k(E)n with n(0) = 1, so n = exp[−k(E)t].

Let the energies be Gaussian with mean E₀ and standard deviation σ. Write E = E₀ + σz, so that z is a standard normal variable, and define

s = σ/kT,  k_m = A exp(−E₀/kT).

Then k = k_m exp(−sz). Since k falls monotonically with E, and half the energies lie below E₀, k_m is the median rate. The average survival fraction is

S(t) = ⟨exp(−kt)⟩ = ∫ dz (2π)^(−1/2) exp(−z²/2) exp[−k_m t exp(−sz)],

with z running from −∞ to ∞. This is an average of exponentials, which is not the exponential of an average.

A second form shows what the integral means. Let U be a random variable with probability density exp(−u) for u > 0. The probability that U exceeds kt is exp(−kt), so S is the probability that U > k_m t exp(−sz). With L = ln(k_m t), taking logarithms turns this condition into z > (L − ln U)/s. For given U its probability is Φ[(ln U − L)/s], where Φ is the cumulative normal distribution. Averaging over U gives

S(t) = ∫₀^∞ du exp(−u) Φ[(ln u − L)/s].

If U were fixed at 1, the survivors would be the defects with z > L/s, that is, with E > E₀ + kT L = kT ln(At). The anneal is thus a front moving up the energy distribution in proportion to ln t, smeared by the randomness of the individual reactions. The smearing is not small: at a given time, the survival probability exp(−kt) rises from 10% to 90% over an energy range of about 3.1 kT.

The early-time expansion needs the moments of the rate. In

⟨kⁿ⟩ = k_mⁿ ∫ dz (2π)^(−1/2) exp(−z²/2 − nsz)

complete the square:

−z²/2 − nsz = −(z + ns)²/2 + n²s²/2.

The shifted Gaussian integrates to one, so ⟨kⁿ⟩ = k_mⁿ exp(n²s²/2). For n = 1 this is the mean rate K. With

K = k_m exp(s²/2),  q = exp(s²),

we have k_mⁿ = Kⁿ exp(−ns²/2), and therefore

⟨kⁿ⟩ = Kⁿ exp[(n² − n)s²/2] = Kⁿ q^(n(n−1)/2).

The initial slope of S is −K, steeper than −k_m. The completed square says why: in the first moment the weight is centred at z = −s, or E = E₀ − σ²/kT. The same energy appears in an Arrhenius plot. With b = 1/kT and A independent of temperature,

ln K = ln A − bE₀ + b²σ²/2,
−d ln K/db = E₀ − bσ² = E₀ − σ²/kT.

The apparent energy of the initial rate lies below the mean and depends on temperature, so the Arrhenius plot is curved.

To expand S, use Taylor's theorem with its integral remainder. For y ≥ 0 and N ≥ 1,

exp(−y) = Σ_{n<N} (−y)ⁿ/n! + (−1)^N ∫₀^y dv exp(−v)(y − v)^(N−1)/(N−1)!.

Since 0 < exp(−v) ≤ 1, the integral lies between 0 and y^N/N!. Put y = kt and average. With x = Kt,

S = Σ_{n<N} (−x)ⁿ q^(n(n−1)/2)/n! + (−1)^N R_N,
0 < R_N < x^N q^(N(N−1)/2)/N!.

The error has the sign of the first omitted term and is smaller than it. The series is therefore a genuine asymptotic expansion for t → 0. It does not converge for any t > 0, because the magnitude of term n + 1 divided by that of term n is

x qⁿ/(n + 1),

and for q > 1 this grows without limit. The high moments are dominated by ever rarer, ever faster defects in the low-energy tail.

The cumulants follow from the logarithm. Write S = 1 − a with

a = x − qx²/2 + q³x³/6 − q⁶x⁴/24 + O(x⁵).

Its powers, through fourth order, are

a² = x² − qx³ + (q²/4 + q³/3)x⁴,
a³ = x³ − (3q/2)x⁴,
a⁴ = x⁴.

Insert them in ln(1 − a) = −a − a²/2 − a³/3 − a⁴/4 + O(a⁵) and collect each power:

x: −1
x²: q/2 − 1/2 = (q − 1)/2
x³: −q³/6 + q/2 − 1/3 = −(q³ − 3q + 2)/6
x⁴: q⁶/24 − (q²/8 + q³/6) + q/2 − 1/4 = (q⁶ − 4q³ − 3q² + 12q − 6)/24

The cubic polynomial is (q − 1)²(q + 2). The last one is (q − 1)³(q³ + 3q² + 6q + 6), as multiplying out confirms. Hence

ln S = −Kt + (q − 1)(Kt)²/2
  − (q − 1)²(q + 2)(Kt)³/6
  + (q − 1)³(q³ + 3q² + 6q + 6)(Kt)⁴/24 + O(t⁵).

The second coefficient is half the variance of the rate, since ⟨k²⟩ − K² = (q − 1)K². This series diverges too: if it converged near t = 0, its exponential would be a convergent power series with the coefficients found for S, and those diverge.

Two limits show where the expansion is useful. For a narrow spread, s ≪ 1, we have q − 1 ≈ s², and the last two polynomial factors tend to 3 and 16. The terms become

ln S ≈ −x + s²x²/2 − s⁴x³/2 + 2s⁶x⁴/3.

Successive terms are now smaller by a factor of order s²x, so the condition on these terms is s²Kt ≪ 1, not Kt ≪ 1, and they can describe several mean lifetimes. For s = 0 the single exponential returns. For a broad spread or a low temperature, q ≫ 1, the third term divided by the second has magnitude (q − 1)(q + 2)x/3 ≈ q²x/3. The fourth divided by the third has magnitude (q − 1)(q³ + 3q² + 6q + 6)x/[4(q + 2)] ≈ q³x/4. The range of Kt in which the third term is smaller than the second thus shrinks as 1/q², and that in which the fourth is smaller than the third shrinks as 1/q³.

The slowing of the decay can be followed at any time. Denote by ⟨f⟩_t the average over the survivors, ⟨f exp(−kt)⟩/⟨exp(−kt)⟩. Differentiating this quotient gives, for any f that depends on E alone,

d⟨f⟩_t/dt = −⟨fk⟩_t + ⟨f⟩_t⟨k⟩_t = −Cov_t(f, k).

The instantaneous decay rate is r = −d ln S/dt = ⟨k⟩_t. Choosing f = k gives dr/dt = −Var_t(k) < 0. Choosing f = E gives d⟨E⟩_t/dt = −Cov_t(E, k), which is positive because k decreases as E increases. The easily passivated defects disappear first, and the survivors have a rising mean energy and a falling mean rate.

Now let H = −ln S and define the local stretching exponent

β(t) = d ln H/d ln t = t r(t)/H(t).

For exp[−(t/τ)^b] it would be the constant b. Here H(t) is the integral of r from 0 to t, and r decreases, so H(t) > t r(t) and β < 1 for t > 0. This is the sense in which the decay is stretched. Early on, r has the expansion obtained by differentiating that of H, since the remainder argument applies equally to ⟨k exp(−kt)⟩. Thus

β = [x − (q − 1)x² + …]/[x − (q − 1)x²/2 + …] = 1 − (q − 1)Kt/2 + O(t²).

A stretched exponential with b < 1 has an infinite initial rate, whereas here the initial rate is K. The two functions also differ at late times. Defects with kt ≤ 1 each survive with probability at least e⁻¹, and they form a fraction Φ(−L/s) of the population. For an upper bound, choose any c > 0. Defects with kt ≤ c contribute at most their fraction, and the others at most exp(−c):

e⁻¹ Φ(−L/s) ≤ S ≤ Φ[(ln c − L)/s] + exp(−c).

For large y, ln Φ(−y) equals −y²/2 to leading order. Take c = L³. Then exp(−L³) is negligible beside the Gaussian term, and ln c = 3 ln L is small compared with L. Both bounds give

−ln S ~ L²/(2s²),  L = ln(k_m t) → ∞.

For a stretched exponential, −ln S grows as t^b, which overtakes any power of ln t. The Gaussian model therefore ends up decaying more slowly than every stretched exponential with b > 0. Its local exponent tends to zero: because r decreases, H(t) − H(t/2) ≥ (t/2)r(t), and so

β(t) ≤ 2[1 − H(t/2)/H(t)] → 0,

since (L − ln 2)²/L² → 1.

These results also fix the comparison with a defect at the mean energy, which follows exp(−k_m t). The derivative of H/t is (tr − H)/t² < 0. Thus H/t falls steadily from K to zero and passes the value k_m once. The averaged curve starts below the single exponential, crosses it once and stays above it.

For a worked example take E₀ = 1.5 eV, σ = 0.05 eV, A = 10¹⁰ s⁻¹ and T = 600 K. These are round model parameters, not a fit to a sample. Then kT = 0.05170 eV and

s = 0.05/0.05170 = 0.967,  q = exp(s²) = 2.548,
k_m = 10¹⁰ exp(−1.5/0.05170) s⁻¹ = 2.515 × 10⁻³ s⁻¹,
K = 1.596 k_m = 4.014 × 10⁻³ s⁻¹,
E₀ − σ²/kT = 1.5 − 0.0484 = 1.452 eV.

Numerical quadrature over the energy distribution gives the following survival fractions, local exponents and mean energies of the survivors:

t = 10 s: S = 0.9618, β = 0.973, ⟨E⟩_t = 1.502 eV
t = 100 s: S = 0.7211, β = 0.850, ⟨E⟩_t = 1.513 eV
t = 1000 s: S = 0.1672, β = 0.622, ⟨E⟩_t = 1.554 eV
t = 10,000 s: S = 0.00262, β = 0.434, ⟨E⟩_t = 1.625 eV

The local exponent falls by more than half over these three decades, whereas a stretched exponential would keep it constant. The single exponential at the mean energy gives 0.778 at 100 s, above S, and 0.081 at 1000 s, below it. The crossing is at 351 s, where both equal 0.414.

At 10,000 s the front lies at E₀ + kT ln(k_m t) = 1.5 + 0.0517 × 3.22 = 1.667 eV, yet the survivors' mean energy is lower, 1.625 eV. The survivor distribution is proportional to exp[−z²/2 − exp(L − sz)]. Setting the derivative of its exponent to zero gives s exp(L − sz) = z, or kt = z/s. Here the solution is z ≈ 2.4, where kt ≈ 2.5. The most common survivors have thus outlived their own mean lifetime: below the front there are so many more defects that the few lucky ones outnumber those above it.

At 10 s, Kt = 0.040144, and the first two terms of the expansion are

−0.040144 + 1.54765 × (0.040144)²/2 = −0.040144 + 0.001247 = −0.038897.

Quadrature gives ln S = −0.03900, so the error is about 0.3% of |ln S|. The third term, −0.000117, brings the sum to −0.03901, and the fourth, +0.000023, to −0.03899. The first-order estimate of β is 1 − 1.548 × 0.04014/2 = 0.969, against 0.973 from quadrature.

At 100 s, Kt = 0.401 and the four terms are

−0.401, +0.125, −0.117, +0.230.

Their successive sums are −0.401, −0.277, −0.394 and −0.164, while quadrature gives −0.327. The fourth term makes the result much worse. The third and second terms become equal in size at

t = 3/[K(q − 1)(q + 2)] = 106 s,

when more than two thirds of the defects are still unpassivated. A small Kt alone is not a sufficient criterion; the successive terms must be compared. Even at 10 s the moment series for S must be stopped in time. Its smallest term is the sixth power, of size 7.2 × 10⁻⁶, and by the twelfth power the term has grown to 23.

The late-time law is approached slowly. Evaluating the average in logarithmic form on a fine grid, one finds that −ln S divided by L²/(2s²) is 0.82 at L = 20 and 0.97 at L = 400. At 600 K such values of L lie far beyond any anneal (L = 20 already means about 2 × 10¹¹ s), so the law settles the mathematical form of the tail and should not be fitted to data.

The divergence belongs to the ideal Gaussian, which includes negative activation energies. If these are removed, the completed square shows that the nth moment is multiplied by

Φ[(E₀ − nσ²/kT)/σ],

apart from a normalization Φ(E₀/σ) = Φ(30), which is indistinguishable from one. For n = 4 the factor is one to six decimals; for n = 31 it is 0.51. After the cut k ≤ A, so term n of the moment series is at most (At)ⁿ/n!, and the series converges. This is no practical help: At = 10¹¹ at 10 s, and that bound starts to fall only when n exceeds At. A more immediate limitation is that the fourth moment draws its weight from energies around 4s = 3.9 standard deviations below the mean. The fourth cumulant therefore tests the far tail of the assumed distribution, where a Gaussian fitted near its centre may not hold. The late residue depends in the same way on the high-energy tail. With the same mean and standard deviation, a uniform distribution leaves 4.8 × 10⁻⁴ of the defects at 10,000 s and a logistic one 4.1 × 10⁻³, against 2.6 × 10⁻³ for the Gaussian. At 1000 s they give 0.178 and 0.162, against 0.167.

The other assumptions can be relaxed in part. If the H₂ concentration c(t) varies but is the same for all defects, and A refers to a concentration c₀, then kt in the exponent is replaced by k∫₀^t dt′ c(t′)/c₀. The results above hold if t is replaced by this effective time throughout, including in the derivatives that define r and β. A changing temperature cannot be absorbed in this way, because it changes the ratios between the rates of different defects.

The reverse reaction matters for the interpretation of the curvature. Let passivated defects lose their hydrogen at a rate k_d:

dn/dt = −kn + k_d(1 − n),  n(0) = 1.

The initial slope is still −k. Differentiating once more gives d²n/dt² = −(k + k_d)dn/dt, which equals k(k + k_d) at t = 0. After averaging, the second-order term of ln S becomes

[(q − 1)K² + ⟨k k_d⟩]t²/2.

Dissociation thus bends the early curve in the same direction as a spread of activation energies. At constant temperature and H₂ concentration, the initial upward curvature of ln S measures the variance of the passivation rate only if ⟨k k_d⟩ is small compared with (q − 1)K².

Numbers in the example were calculated in double precision.
